# Stable Time Steps for Fourth-Order Runge-Kutta Propagation of Electrons: test program

```python
"""Stability of classical fourth-order Runge-Kutta (RK4) for i dc/dt = H c.
Result under test: for constant Hermitian H with eigenvalues from 0 to E_max,
no component along an eigenvector grows if and only if dt <= 2*sqrt(2)/E_max.
For E_max = 50 hartree this is about 1.37 attoseconds.
Symbols: E eigenvalue, dt time step, z = E*dt, R factor per step.
Atomic units inside; printed numbers in eV, angstrom and attoseconds (as).
Example: a proton crosses a periodic cell holding one model electron.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.sparse.linalg import LinearOperator, eigsh
from pyscf import gto, scf

HARTREE_EV = const.value("Hartree energy in eV")
BOHR_A = const.value("Bohr radius") * 1e10
TIME_AS = const.value("atomic unit of time") * 1e18
PROTON_MASS = const.value("proton-electron mass ratio")


def rk4_step(derivative, t, y, dt):
    k1 = derivative(t, y)
    k2 = derivative(t + dt / 2, y + dt * k1 / 2)
    k3 = derivative(t + dt / 2, y + dt * k2 / 2)
    k4 = derivative(t + dt, y + dt * k3)
    return y + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6


def measured_limit(matrix):
    """Largest stable dt of dy/dt = -i*matrix*y, from the step matrix."""
    low, high = 0.2 / TIME_AS, 5.0 / TIME_AS
    identity = np.eye(len(matrix), dtype=complex)

    def grows(dt):
        step = rk4_step(lambda t, y: -1j * (matrix @ y), 0.0, identity, dt)
        return np.max(np.abs(np.linalg.eigvals(step))) > 1 + 1e-8

    assert not grows(low) and grows(high)
    for _ in range(40):
        middle = (low + high) / 2
        if grows(middle):
            high = middle
        else:
            low = middle
    return (low + high) / 2


# Symbolic application of the four stages to one eigen-amplitude.
z = sp.symbols("z", positive=True)
factor = sp.expand(rk4_step(lambda t, y: -sp.I * z * y,
                            sp.Integer(0), sp.Integer(1), sp.Integer(1)))
norm_factor = sp.expand(factor * sp.conjugate(factor))
assert sp.expand(norm_factor - 1 - z**6 * (z**2 - 8) / 576) == 0
boundary = sp.solve(sp.Eq(norm_factor, 1), z)
assert len(boundary) == 1 and sp.simplify(boundary[0] - 2 * sp.sqrt(2)) == 0
worst = sp.solve(sp.diff(norm_factor, z), z)
assert len(worst) == 1 and sp.simplify(worst[0] - sp.sqrt(6)) == 0
worst_survival = float(norm_factor.subs(z, worst[0]))
assert abs(worst_survival - 0.25) < 1e-12
survival = sp.lambdify(z, norm_factor, "numpy")

# Limits measured on matrices, against the derived formula.
e_max = 50.0
limit = 2 * np.sqrt(2) / e_max
rng = np.random.default_rng(7)


def random_hamiltonian(size):
    raw = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    q, _ = np.linalg.qr(raw)
    return (q * np.linspace(0, e_max, size)) @ q.conj().T


h_random = random_hamiltonian(30)
limit_measured = measured_limit(h_random)
limit_centred = measured_limit(h_random - e_max / 2 * np.eye(30))
assert abs(limit_measured / limit - 1) < 1e-6
assert abs(limit_centred / (2 * limit) - 1) < 1e-6
h_small = random_hamiltonian(6) - e_max / 2 * np.eye(6)
commutator = np.kron(h_small, np.eye(6)) - np.kron(np.eye(6), h_small.T)
limit_density = measured_limit(commutator)
assert abs(limit_density / limit - 1) < 1e-6

# Three-dimensional grid whose kinetic energy spans 0 to E_max.
points = 30
spacing = np.sqrt(6 / e_max)
edge = points * spacing
axis = np.arange(points) * spacing


def kinetic(psi):
    neighbours = sum(np.roll(psi, s, a) for a in range(3) for s in (1, -1))
    return (6 * psi - neighbours) / (2 * spacing**2)


delta = np.zeros((points,) * 3)
delta[0, 0, 0] = 1
grid_energies = np.fft.fftn(kinetic(delta)).real
assert abs(grid_energies.min()) < 1e-10
assert abs(grid_energies.max() - e_max) < 1e-10

# Softened attraction by the ion, nearest periodic image.
ion_energy_ev = 25000.0
softening_a = 0.5
speed = np.sqrt(2 * ion_energy_ev / HARTREE_EV / PROTON_MASS)
crossing = edge / speed
softening = softening_a / BOHR_A


def image_distance(center):
    return (axis - center + edge / 2) % edge - edge / 2


side2 = image_distance(edge / 2)**2
transverse2 = side2[None, :, None] + side2[None, None, :]


def ion_potential(t):
    along2 = image_distance(speed * t)**2
    return -1 / np.sqrt(along2[:, None, None] + transverse2 + softening**2)


def spectral_edge(sign, which):
    potential = sign * ion_potential(0.0)

    def apply(vector):
        psi = vector.reshape((points,) * 3)
        return (kinetic(psi) + potential * psi).ravel()

    operator = LinearOperator((points**3,) * 2, matvec=apply, dtype=float)
    start = np.random.default_rng(3).normal(size=points**3)
    return eigsh(operator, k=1, which=which, ncv=40, tol=1e-8, v0=start,
                 return_eigenvectors=False)[0]


bottom_ion = spectral_edge(1, "SA")
top_ion = spectral_edge(1, "LA")
top_repulsive = spectral_edge(-1, "LA")
depth = ion_potential(0.0).min()
assert depth <= bottom_ion < 0 and top_ion < e_max
assert e_max < top_repulsive <= e_max - depth
limit_ion = 2 * np.sqrt(2) / max(top_ion, -bottom_ion)
limit_repulsive = 2 * np.sqrt(2) / top_repulsive

# Moving-ion runs; weak noise seeds every grid state.
noise_rng = np.random.default_rng(11)
noise = (noise_rng.normal(size=(points,) * 3)
         + 1j * noise_rng.normal(size=(points,) * 3))
noise_weight = 1e-6
initial = np.ones((points,) * 3, dtype=complex) / points**1.5
initial += np.sqrt(noise_weight) * noise / np.linalg.norm(noise)
initial /= np.linalg.norm(initial)


def cross_cell(step_as, energy_zero=0.0):
    dt = step_as / TIME_AS
    steps = int(np.ceil(crossing / dt))
    psi = initial.copy()
    norms = [1.0]

    def derivative(t, y):
        return -1j * (kinetic(y) + (ion_potential(t) - energy_zero) * y)

    for n in range(steps):
        psi = rk4_step(derivative, n * dt, psi, dt)
        norms.append(np.vdot(psi, psi).real)
    weights = np.abs(np.fft.fftn(psi))**2
    mean_kinetic = np.sum(weights * grid_energies) / np.sum(weights)
    return steps, np.array(norms), mean_kinetic


safe_as, unsafe_as = 1.30, 1.40
steps_safe, norms_safe, kinetic_safe = cross_cell(safe_as)
steps_bad, norms_bad, kinetic_bad = cross_cell(unsafe_as)
_, norms_centred, _ = cross_cell(unsafe_as, e_max / 2)
assert safe_as / TIME_AS < limit < limit_ion < unsafe_as / TIME_AS
assert np.max(np.abs(norms_safe - 1)) < 0.01
assert norms_bad[-1] > 1e3 and kinetic_bad > 48
assert norms_centred.max() < 1.001 and norms_centred[-1] < 1e-3

# Leading-order step for one percent loss of the top state's norm squared
# during the crossing.
allowed_loss = 0.01
dt_accurate = (72 * allowed_loss / (crossing * e_max**6))**0.2
steps_accurate = int(round(crossing / dt_accurate))
amplitude = 1.0 + 0j
for n in range(steps_accurate):
    amplitude = rk4_step(lambda t, y: -1j * e_max * y, 0.0, amplitude,
                         dt_accurate)
loss_accurate = 1 - abs(amplitude)**2
assert abs(loss_accurate / allowed_loss - 1) < 0.03

# All-electron silane: effect of the silicon core level on the limit in
# contracted 6-31G* with spherical d functions. A basis with virtual levels
# above the magnitude of the core level has a shorter limit.
bond_a = 1.48
d = bond_a / np.sqrt(3)
atoms = [("Si", (0, 0, 0)), ("H", (d, d, d)), ("H", (d, -d, -d)),
         ("H", (-d, d, -d)), ("H", (-d, -d, d))]
molecule = gto.M(atom=atoms, basis="6-31g*", unit="Angstrom", verbose=0)
mean_field = scf.RHF(molecule)
mean_field.kernel()
assert mean_field.converged
generator = np.linalg.solve(mean_field.get_ovlp(), mean_field.get_fock())
limit_silane = measured_limit(generator)
levels = mean_field.mo_energy
largest = np.max(np.abs(levels))
assert abs(limit_silane * largest / (2 * np.sqrt(2)) - 1) < 1e-5
assert abs(levels[0]) == largest and limit_silane < limit

dt_bad = unsafe_as / TIME_AS
print(f"Top eigenvalue: {e_max:.0f} hartree = {e_max * HARTREE_EV:.1f} eV")
print(f"Atomic unit of time: {TIME_AS:.4f} as")
print(f"Stability boundary z: {float(boundary[0]):.5f} (no unit)")
print(f"Limit, formula: {limit:.5f} a.u. = {limit * TIME_AS:.4f} as")
print(f"Limit, random matrix: {limit_measured * TIME_AS:.4f} as")
print(f"Limit, centred spectrum: {limit_centred * TIME_AS:.4f} as")
print(f"Limit, centred density matrix: {limit_density * TIME_AS:.4f} as")
print(f"z of strongest damping: {float(worst[0]):.4f} (no unit)")
print(f"Norm squared kept there per step: {worst_survival:.4f}")
print(f"z of top state at {unsafe_as:.2f} as: {e_max * dt_bad:.4f}")
print(f"Its norm-squared factor per step: {survival(e_max * dt_bad):.4f}")
print(f"Grid spacing: {spacing * BOHR_A:.4f} angstrom")
print(f"Grid points per edge: {points}")
print(f"Cell edge: {edge * BOHR_A:.3f} angstrom")
print(f"Proton energy: {ion_energy_ev:.0f} eV")
print(f"Proton speed: {speed * BOHR_A / TIME_AS:.5f} angstrom/as")
print(f"Crossing time: {crossing * TIME_AS:.1f} as")
print(f"Softening length: {softening_a:.2f} angstrom")
print(f"Initial noise weight: {noise_weight:.1e} (no unit)")
print(f"Deepest ion potential on grid: {depth * HARTREE_EV:.2f} eV")
print(f"Lowest eigenvalue with ion: {bottom_ion * HARTREE_EV:.2f} eV")
print(f"Highest eigenvalue with ion: {top_ion * HARTREE_EV:.2f} eV")
print(f"Limit with ion at rest: {limit_ion * TIME_AS:.4f} as")
print(f"Highest, repulsive case: {top_repulsive * HARTREE_EV:.2f} eV")
print(f"Limit, repulsive case: {limit_repulsive * TIME_AS:.4f} as")
print(f"Steps at {safe_as:.2f} as: {steps_safe}")
print(f"Final norm squared at {safe_as:.2f} as: {norms_safe[-1]:.8f}")
print(f"Largest |norm squared - 1|: {np.max(abs(norms_safe - 1)):.2e}")
print(f"Final mean kinetic energy: {kinetic_safe * HARTREE_EV:.3f} eV")
print(f"Steps at {unsafe_as:.2f} as: {steps_bad}")
print(f"Final norm squared at {unsafe_as:.2f} as: {norms_bad[-1]:.2e}")
print(f"Final mean kinetic energy: {kinetic_bad * HARTREE_EV:.1f} eV")
print(f"Centred run, {unsafe_as:.2f} as, final norm squared: "
      f"{norms_centred[-1]:.2e}")
print(f"Step for 1% loss of top state: {dt_accurate * TIME_AS:.4f} as")
print(f"Steps for that crossing: {steps_accurate}")
print(f"Loss found by explicit steps: {100 * loss_accurate:.3f} %")
print(f"SiH4 bond length used: {bond_a:.2f} angstrom")
print(f"SiH4 lowest level, RHF/6-31G* (spherical d): {levels[0] * HARTREE_EV:.1f} eV")
print(f"SiH4 highest level, same: {levels[-1] * HARTREE_EV:.1f} eV")
print(f"SiH4 fixed-Fock limit: {limit_silane * TIME_AS:.4f} as")
print("OK")
```

Printed output:

```
Top eigenvalue: 50 hartree = 1360.6 eV
Atomic unit of time: 24.1888 as
Stability boundary z: 2.82843 (no unit)
Limit, formula: 0.05657 a.u. = 1.3683 as
Limit, random matrix: 1.3683 as
Limit, centred spectrum: 2.7367 as
Limit, centred density matrix: 1.3683 as
z of strongest damping: 2.4495 (no unit)
Norm squared kept there per step: 0.2500
z of top state at 1.40 as: 2.8939
Its norm-squared factor per step: 1.3820
Grid spacing: 0.1833 angstrom
Grid points per edge: 30
Cell edge: 5.499 angstrom
Proton energy: 25000 eV
Proton speed: 0.02188 angstrom/as
Crossing time: 251.3 as
Softening length: 0.50 angstrom
Initial noise weight: 1.0e-06 (no unit)
Deepest ion potential on grid: -28.80 eV
Lowest eigenvalue with ion: -8.03 eV
Highest eigenvalue with ion: 1355.24 eV
Limit with ion at rest: 1.3737 as
Highest, repulsive case: 1368.60 eV
Limit, repulsive case: 1.3603 as
Steps at 1.30 as: 194
Final norm squared at 1.30 as: 0.99999918
Largest |norm squared - 1|: 8.24e-07
Final mean kinetic energy: 2.787 eV
Steps at 1.40 as: 180
Final norm squared at 1.40 as: 5.55e+10
Final mean kinetic energy: 1360.2 eV
Centred run, 1.40 as, final norm squared: 8.21e-07
Step for 1% loss of top state: 0.1297 as
Steps for that crossing: 1937
Loss found by explicit steps: 0.986 %
SiH4 bond length used: 1.48 angstrom
SiH4 lowest level, RHF/6-31G* (spherical d): -1871.0 eV
SiH4 highest level, same: 39.1 eV
SiH4 fixed-Fock limit: 0.9951 as
OK
```
